# The OEP equation as a vanishing first-order density change

**Q.** Take an atom or a small molecule with four electrons and treat exchange exactly. Hartree-Fock theory puts the electrons in the field of the Fock operator, which is non-local: its action on an orbital at \(\mathbf r\) depends on the values of that orbital everywhere. Kohn-Sham theory insists that all electrons move in one multiplicative potential \(v_s(\mathbf r)\). If I keep the exact exchange energy but demand a local potential, I must choose the potential that gives the lowest energy, the optimized effective potential (OEP). I am told that this potential has a simple mark: remove its exchange part, put the Fock operator in its place, and the density does not move. I doubt it. The OEP density is not the Hartree-Fock density, so the density must move.

**A.** It does move, but not to first order in the replacement. The precise statement has three parts. The first-order change of the density vanishes at every point. The first-order changes of the single orbitals do not vanish. And the condition fixes the exchange potential only up to a constant.

The conventions are these. Units are Hartree atomic units. The electrons repel through a real, symmetric pair interaction \(w(\mathbf r,\mathbf r')\), the Coulomb interaction \(1/|\mathbf r-\mathbf r'|\) in three dimensions. Spin is collinear. For each spin \(\sigma\) a local potential \(v_{s\sigma}\) defines
\[
h_\sigma=-\tfrac12\nabla^2+v_{s\sigma},\qquad h_\sigma\varphi_{p\sigma}=\varepsilon_{p\sigma}\varphi_{p\sigma}.
\]
The lowest \(N_\sigma\) orbitals are occupied once. Indices \(i,j\) label occupied orbitals, \(a\) empty ones (with the continuum included in the sum), \(p\) either kind. I assume a gap: every \(\varepsilon_{a\sigma}\) lies above every \(\varepsilon_{i\sigma}\). The determinant \(\Phi\) of the occupied orbitals is then unique, and the energy to be optimized is the expectation value of the full interacting Hamiltonian in it, \(E[v_s]=\langle\Phi|H|\Phi\rangle\). With the one-spin density matrix \(\gamma_\sigma(\mathbf r,\mathbf r')=\sum_j\varphi_{j\sigma}(\mathbf r)\varphi_{j\sigma}^*(\mathbf r')\), the spin density \(n_\sigma(\mathbf r)=\gamma_\sigma(\mathbf r,\mathbf r)\) and \(n=n_\uparrow+n_\downarrow\), the Slater-Condon rules give
\[
E=\sum_{\sigma,i}\langle\varphi_{i\sigma}|-\tfrac12\nabla^2+v_{\rm ext}|\varphi_{i\sigma}\rangle+\tfrac12\iint n(\mathbf r)\,w\,n(\mathbf r')-\tfrac12\sum_\sigma\iint\gamma_\sigma(\mathbf r,\mathbf r')\,w\,\gamma_\sigma(\mathbf r',\mathbf r).
\]
The OEP is the potential at which \(\delta E/\delta v_{s\sigma}(\mathbf r)=0\).

**Q.** You have not said what the local exchange potential is. Before the problem is solved there is only \(v_s\).

**A.** It is defined by subtraction, for any trial \(v_s\) whatever:
\[
v_{x\sigma}\equiv v_{s\sigma}-v_{\rm ext}-v_H,\qquad v_H(\mathbf r)=\int w(\mathbf r,\mathbf r')\,n(\mathbf r')\,d\mathbf r',
\]
where \(n\) is the density that this \(v_s\) produces. The Fock exchange operator is built from the same orbitals, the Kohn-Sham ones and not the Hartree-Fock ones:
\[
(K_\sigma f)(\mathbf r)=-\int\gamma_\sigma(\mathbf r,\mathbf r')\,w(\mathbf r,\mathbf r')\,f(\mathbf r')\,d\mathbf r' .
\]
The minus sign is part of \(K_\sigma\). The operator is Hermitian, because \(\gamma_\sigma(\mathbf r,\mathbf r')^*=\gamma_\sigma(\mathbf r',\mathbf r)\) and \(w\) is real and symmetric. The replacement of the local potential by the Fock operator is the perturbation
\[
\Delta_\sigma=K_\sigma-v_{x\sigma},
\]
and adding it to \(h_\sigma\) gives the full Fock operator:
\[
F_\sigma\equiv-\tfrac12\nabla^2+v_{\rm ext}+v_H+K_\sigma=h_\sigma+\Delta_\sigma .
\]
This last line is an identity, since \(h_\sigma=-\tfrac12\nabla^2+v_{\rm ext}+v_H+v_{x\sigma}\) by the definition of \(v_{x\sigma}\).

## The gradient of the energy

**Q.** Then show me how \(F_\sigma\) enters the variation of \(E\). I want to see the factor one half in the exchange term disappear.

**A.** Let the occupied orbitals change by \(\delta\varphi_{i\sigma}\) and take the three terms in turn. The one-body term changes by \(\sum\langle\varphi_{i\sigma}|-\tfrac12\nabla^2+v_{\rm ext}|\delta\varphi_{i\sigma}\rangle+\text{c.c.}\), because the operator is Hermitian and the variation of the bra is the complex conjugate of the variation of the ket. The Hartree term is quadratic in \(n\) with a symmetric kernel, so its two variations are equal, the half cancels, and the change is \(\int v_H\,\delta n\). With \(\delta n=\sum\varphi_{i\sigma}^*\delta\varphi_{i\sigma}+\text{c.c.}\) this is \(\sum\langle\varphi_{i\sigma}|v_H|\delta\varphi_{i\sigma}\rangle+\text{c.c.}\)

In the exchange term either factor \(\gamma_\sigma\) can be varied. Renaming \(\mathbf r\leftrightarrow\mathbf r'\) turns one variation into the other, so again the half cancels:
\[
\delta E_x=-\sum_\sigma\iint\gamma_\sigma(\mathbf r,\mathbf r')\,w\,\delta\gamma_\sigma(\mathbf r',\mathbf r),
\]
\[
\delta\gamma_\sigma(\mathbf r',\mathbf r)=\sum_i\big[\delta\varphi_{i\sigma}(\mathbf r')\varphi_{i\sigma}^*(\mathbf r)+\varphi_{i\sigma}(\mathbf r')\,\delta\varphi_{i\sigma}^*(\mathbf r)\big].
\]
In the first part, the integral over \(\mathbf r'\) of \(-\gamma_\sigma(\mathbf r,\mathbf r')\,w\,\delta\varphi_{i\sigma}(\mathbf r')\) is \((K_\sigma\delta\varphi_{i\sigma})(\mathbf r)\), and the remaining integral makes it \(\langle\varphi_{i\sigma}|K_\sigma|\delta\varphi_{i\sigma}\rangle\). The second part is \(\langle\delta\varphi_{i\sigma}|K_\sigma|\varphi_{i\sigma}\rangle\), the complex conjugate. Adding the three terms,
\[
\delta E=\sum_{\sigma,i}\langle\varphi_{i\sigma}|F_\sigma|\delta\varphi_{i\sigma}\rangle+\text{c.c.}
\]
No Lagrange multipliers are needed, because the orbitals are eigenfunctions of a Hermitian operator before and after the change and stay orthonormal by themselves. A change of \(v_{s\sigma}\) alters only the orbitals of spin \(\sigma\), so I now fix one spin and drop the index.

**Q.** The orbitals are not free. How do they follow a change of the potential?

**A.** By first-order perturbation theory, which I write once for a general Hermitian perturbation \(V\), because it is needed twice. Assume for now that the occupied levels are not degenerate. Put \(\varphi_i+\lambda\varphi_i^{(1)}\) and \(\varepsilon_i+\lambda\varepsilon_i^{(1)}\) into the eigenvalue equation of \(h+\lambda V\). The terms linear in \(\lambda\) are
\[
(h-\varepsilon_i)\,\varphi_i^{(1)}=-(V-\varepsilon_i^{(1)})\,\varphi_i .
\]
Projecting on \(\varphi_i\) makes the left side zero, since \(h\) can act to the left, so \(\varepsilon_i^{(1)}=\langle i|V|i\rangle\). Projecting on \(\varphi_p\) with \(p\neq i\) gives \((\varepsilon_p-\varepsilon_i)\langle p|\varphi_i^{(1)}\rangle=-\langle p|V|i\rangle\). The component along \(\varphi_i\) itself is left open. Normalization requires \(\langle\varphi_i|\varphi_i^{(1)}\rangle+\text{c.c.}=0\), so it is imaginary, \(i\alpha\), a change of phase. It adds \(i\alpha|\varphi_i|^2+\text{c.c.}=0\) to the density and \(i\alpha\langle i|F|i\rangle+\text{c.c.}=0\) to the energy, and I set it to zero. Hence
\[
\varphi_i^{(1)}=\sum_{p\ne i}\varphi_p\,\frac{\langle p|V|i\rangle}{\varepsilon_i-\varepsilon_p}.
\]
With \(V=\delta v\), a real local change of \(v_s\),
\[
\delta E=\sum_i\sum_{p\neq i}\frac{\langle i|F|p\rangle\langle p|\delta v|i\rangle}{\varepsilon_i-\varepsilon_p}+\text{c.c.}
\]

**Q.** The sum over \(p\) contains the other occupied orbitals. Their matrix elements of \(F\) are not zero.

**A.** They are not, but they cancel in pairs. Call the term with \(p=j\) occupied \(A_{ij}=\langle i|F|j\rangle\langle j|\delta v|i\rangle/(\varepsilon_i-\varepsilon_j)\). Exchange the labels and conjugate:
\[
A_{ji}^*=\frac{\langle j|F|i\rangle^*\langle i|\delta v|j\rangle^*}{\varepsilon_j-\varepsilon_i}=\frac{\langle i|F|j\rangle\langle j|\delta v|i\rangle}{\varepsilon_j-\varepsilon_i}=-A_{ij},
\]
where the middle step uses that \(F\) and \(\delta v\) are Hermitian. The occupied part of \(\delta E\) is \(\sum_{i\ne j}(A_{ij}+A_{ij}^*)\). In the second sum the dummy labels may be swapped, which gives \(\sum_{i\neq j}(A_{ij}+A_{ji}^*)=0\). The reason is physical: mixing occupied orbitals among themselves does not change the determinant.

Only empty states \(a\) remain. For them \(\langle i|h|a\rangle=\varepsilon_a\langle i|a\rangle=0\), so \(\langle i|F|a\rangle=\langle i|\Delta|a\rangle=\langle a|\Delta|i\rangle^*\). Writing out \(\langle a|\delta v|i\rangle=\int\varphi_a^*\,\delta v\,\varphi_i\) and pulling the real function \(\delta v\) outside,
\[
\delta E=\int\delta v(\mathbf r)\,S(\mathbf r)\,d\mathbf r,\qquad
S(\mathbf r)=\sum_i\sum_a\left[\frac{\langle a|\Delta|i\rangle}{\varepsilon_i-\varepsilon_a}\,\varphi_a(\mathbf r)\right]^*\varphi_i(\mathbf r)+\text{c.c.}
\]
So \(\delta E/\delta v_s(\mathbf r)=S(\mathbf r)\) for every trial potential, and the OEP equation is \(S(\mathbf r)=0\) for all \(\mathbf r\), for each spin.

## The same function as a density change

**Q.** So far \(S\) is an energy gradient. Why should it be a density?

**A.** Ask a different question of the same orbitals. Switch on the replacement by degrees, \(h\to h+\lambda\Delta\), with \(\Delta\) frozen: \(K\), \(v_x\) and \(v_H\) keep the values they have at \(\lambda=0\). The general formula with \(V=\Delta\) gives the first-order change of each orbital, the orbital shift
\[
\psi_i=\sum_{p\ne i}\varphi_p\,\frac{\langle p|\Delta|i\rangle}{\varepsilon_i-\varepsilon_p}.
\]
The spin density is \(\sum_i|\varphi_i+\lambda\psi_i+\dots|^2\), and its term linear in \(\lambda\) is
\[
\frac{dn_\sigma}{d\lambda}\bigg|_0=\sum_i\psi_i^*\varphi_i+\text{c.c.}
\]
The occupied parts cancel here as well. Let \(B_{ij}=\varphi_i^*\varphi_j\langle j|\Delta|i\rangle/(\varepsilon_i-\varepsilon_j)\) be the contribution of \(p=j\) to \(\varphi_i^*\psi_i\). Then
\[
B_{ji}^*=\frac{\varphi_j\varphi_i^*\langle i|\Delta|j\rangle^*}{\varepsilon_j-\varepsilon_i}=-B_{ij},
\]
and \(\sum_{i\ne j}(B_{ij}+B_{ji}^*)=0\) at every point. What is left is the sum over empty states, which is term by term the expression for \(S\). Therefore
\[
\frac{\delta E}{\delta v_s(\mathbf r)}=S(\mathbf r)=\sum_i\psi_i^*(\mathbf r)\varphi_i(\mathbf r)+\text{c.c.}=\frac{dn_\sigma(\mathbf r)}{d\lambda}\bigg|_0 ,
\]
and the OEP equation reads
\[
\sum_i\psi_i^*(\mathbf r)\,\varphi_i(\mathbf r)+\text{c.c.}=0 .
\]
The coincidence has a cause. Both calculations contain the bilinear form \(\sum_{ia}\langle i|\Delta|a\rangle\langle a|\delta v|i\rangle/(\varepsilon_i-\varepsilon_a)+\text{c.c.}\) Read one way, \(\delta v\) distorts the orbitals and \(\Delta\) measures the cost in energy. Read the other way, \(\Delta\) distorts the orbitals and \(\delta v\) samples the change of density. The units agree, since an energy divided by a potential and a volume is a density.

The sign carries a usable meaning. Where \(S>0\), a small admixture of the frozen \(\Delta\) raises the density. This is a first-order statement, and the full replacement can change the density the other way at some points. Raising \(v_s\) slightly at that place raises \(E\), and lowering it slightly lowers \(E\). A steepest-descent step therefore deepens the potential where \(S>0\) and raises it where \(S<0\). The total change from the trial potential to the optimized one need not follow this sign at every point.

**Q.** Your denominators \(\varepsilon_i-\varepsilon_j\) vanish for the three \(2p\) orbitals of neon. Does the result survive?

**A.** It does, and the density matrix shows it without ever dividing by such a difference. Treat \(\gamma\) as an operator, the projector on the occupied space. It obeys \(\gamma^2=\gamma\) and \([h,\gamma]=0\), before and after a perturbation \(V\), as long as the gap keeps the occupied space well defined. To first order the first relation gives \(\delta\gamma=\gamma\,\delta\gamma+\delta\gamma\,\gamma\). Between two occupied states this reads \(\delta\gamma_{ij}=2\,\delta\gamma_{ij}\), and between two empty states \(\delta\gamma_{ab}=0\), so both blocks vanish. The second relation gives \([h,\delta\gamma]+[V,\gamma]=0\). Its \((a,i)\) element is \((\varepsilon_a-\varepsilon_i)\delta\gamma_{ai}+V_{ai}=0\), because \((V\gamma)_{ai}=V_{ai}\) and \((\gamma V)_{ai}=0\). Hence \(\delta\gamma_{ai}=V_{ai}/(\varepsilon_i-\varepsilon_a)\), and \(\delta\gamma_{ia}\) is its conjugate. The energy change found above is \(\delta E=\mathrm{tr}(F\,\delta\gamma)\), because \(\delta\gamma=\sum_i(|\delta\varphi_i\rangle\langle\varphi_i|+|\varphi_i\rangle\langle\delta\varphi_i|)\), and the density change is the diagonal of \(\delta\gamma\) in position. Both involve only occupied-empty denominators, and both reproduce \(S\). With degenerate occupied levels one simply uses the part of each shift that lies in the empty space.

A degeneracy between an occupied and an empty level is another matter. Then the determinant is not unique, \(E[v_s]\) need not be differentiable, and the derivation fails. Open shells in which a degenerate level of one spin is only partly occupied, such as two same-spin electrons in the three \(p\) orbitals of a spherical atom, and metals, need fractional occupations and extra terms from the change of those occupations.

The gradient of the energy with respect to the local potential equals the first-order density change caused by putting the Fock operator in place of \(v_x\), so the OEP equation says that this change vanishes at every point. It remains to remove the sum over states, to find \(v_x\) and its constant, and to see whether the result survives when the Hartree potential and the Fock operator respond.
